# Radiative Heat Flux Across a Vacuum Gap: Propagating and Evanescent Transmission

## First derivation: thermal currents inside the bodies

A hot chip faces a cooler heat spreader across a narrow evacuated gap. No gas carries heat and the surfaces do not touch, so radiation is the one remaining path. For a wide gap the flux cannot exceed that between two black surfaces. When the gap is smaller than the thermal wavelength, the fields that cling to each surface reach the other one. How much heat do they carry, and how does it depend on the optical properties of the two surfaces?

Body 1 fills $z<0$ at temperature $T_1$, vacuum fills $0<z<d$, and body 2 fills $z>d$ at $T_2$. In this half the bodies are smooth, nonmagnetic, isotropic and absorbing, with local relative permittivities $\varepsilon_1,\varepsilon_2$. Each is in local equilibrium at a uniform temperature and is thick enough to absorb all that enters it. Fields vary as $e^{ikx-i\omega t}$, with the $x$ axis along the in-plane wavevector. Let $K=\omega/c$. The normal wavenumbers are

$$k_0=\sqrt{K^2-k^2},\qquad k_1=\sqrt{\varepsilon_1K^2-k^2},$$

with non-negative imaginary parts. For $k<K$ the wave in the gap propagates and $k_0$ is real. For $k>K$ it is evanescent and $k_0=i\kappa$ with $\kappa=\sqrt{k^2-K^2}$. The result to be derived is

$$q=\int_0^\infty\frac{d\omega}{2\pi}\,[\Theta(T_1)-\Theta(T_2)]\sum_{s,p}\int_0^\infty\frac{k\,dk}{2\pi}\,\tau,\qquad \Theta(T)=\frac{\hbar\omega}{e^{\hbar\omega/k_BT}-1},$$

$$\tau=\begin{cases}\dfrac{(1-|r_1|^2)(1-|r_2|^2)}{|1-r_1r_2e^{2ik_0d}|^2},&k<K,\\[3mm]\dfrac{4\,\mathrm{Im}\,r_1\,\mathrm{Im}\,r_2\,e^{-2\kappa d}}{|1-r_1r_2e^{-2\kappa d}|^2},&k>K.\end{cases}$$

Here $r_1$ and $r_2$ are the Fresnel reflection coefficients seen from the gap, and $q$ is positive from body 1 to body 2.

### Fluctuation and dissipation

Let a coordinate $x$ of a system in equilibrium be driven by a force $F$ through the energy $-xF$, with response $x=\chi F$. Label the energy levels by $n$, with thermal weights $P_n$ and $\omega_{mn}=(E_m-E_n)/\hbar$, and define

$$J(\omega)=2\pi\sum_{nm}P_n|x_{nm}|^2\,\delta(\omega-\omega_{mn}).$$

This is the Fourier transform of $\langle x(t)x(0)\rangle$, because each pair of levels contributes $P_n|x_{nm}|^2e^{-i\omega_{mn}t}$. Exchanging the labels in $J(-\omega)$ replaces $P_n$ by $P_m=P_ne^{-\hbar\omega/k_BT}$, so

$$J(-\omega)=e^{-\hbar\omega/k_BT}J(\omega).$$

A force $F_0\cos\omega t$ drives upward transitions at the golden-rule rate $(2\pi/\hbar^2)(F_0/2)^2|x_{nm}|^2\delta(\omega-\omega_{mn})$, and downward transitions likewise. The net absorbed power is therefore $\hbar\omega\,(F_0^2/4\hbar^2)[J(\omega)-J(-\omega)]$. In terms of the response, the mean of $F\dot x$ is $\tfrac12\omega F_0^2\,\mathrm{Im}\,\chi$. Equating the two gives

$$\mathrm{Im}\,\chi=\frac{J(\omega)-J(-\omega)}{2\hbar}.$$

The spectrum of the symmetrised correlation is $S_x=[J(\omega)+J(-\omega)]/2$. Dividing by the previous line and using the relation between $J(-\omega)$ and $J(\omega)$,

$$S_x=\hbar\,\mathrm{Im}\,\chi\,\frac{1+e^{-\hbar\omega/k_BT}}{1-e^{-\hbar\omega/k_BT}}=\hbar\coth\!\frac{\hbar\omega}{2k_BT}\,\mathrm{Im}\,\chi .$$

Spectra here are two-sided: $\langle x^2\rangle=\int_{-\infty}^{\infty}S_x\,d\omega/2\pi$. The identity $\tfrac12\hbar\omega\coth(\hbar\omega/2k_BT)=\Theta+\tfrac12\hbar\omega$ will be used to bring in $\Theta$.

A test on a lossy system used an oscillator of unit mass and frequency, damping rate 0.5 and $k_BT=0.2$, in units with $\hbar=1$. Coupling it to 1200 explicit bath oscillators and summing over normal modes gives $\langle x^2\rangle=0.463$. Integrating the formula with the damped response gives 0.462, whereas the classical value is 0.200.

### The noise currents

A volume element of body 1 has polarization $P=\varepsilon_0(\varepsilon_1-1)E+P_N$, where $P_N$ is its thermal noise. The energy of polarization in a field is $-PE$, so the theorem applies with $\chi=\varepsilon_0(\varepsilon_1-1)$ and gives $P_N$ the spectrum $\hbar\coth(\hbar\omega/2k_BT_1)\,\varepsilon_0\varepsilon_1''$, where $\varepsilon_1''=\mathrm{Im}\,\varepsilon_1$. The noise current is $j=-i\omega P_N$, so its spectrum carries a further factor $\omega^2$:

$$S_j=2\omega\varepsilon_0\varepsilon_1''\left(\Theta(T_1)+\tfrac12\hbar\omega\right).$$

Two assumptions enter. The response is local, so noise at different points is uncorrelated. The elements influence one another through the macroscopic field alone, and that influence is already contained in Maxwell's equations; the noise is therefore that of an element with this coupling removed. Isotropy makes the three current components uncorrelated and equally strong.

The term $\tfrac12\hbar\omega$ does not depend on temperature. It gives equal and opposite fluxes from the two bodies, since $\tau$ is unchanged when they are exchanged. It is dropped from here on.

### The wave launched by a current sheet

Consider a current sheet at depth $s$, $j\,\delta(z+s)$. With $\nabla\times E=i\omega\mu_0H$ and $\nabla\times H=j-i\omega\varepsilon_0\varepsilon_1E$, the $s$-polarized field obeys

$$E_y''+k_1^2E_y=-i\omega\mu_0j_y\,\delta(z+s).$$

The outgoing solution is $Ce^{ik_1|z+s|}$. Its slope jumps by $2ik_1C$, which must equal $-i\omega\mu_0j_y$, so $C=-\omega\mu_0j_y/2k_1$.

For $p$ polarization, taking the curl of the second Maxwell equation gives

$$H_y''+k_1^2H_y=-j_x\,\delta'(z+s)+ik\,j_z\,\delta(z+s).$$

The $j_z$ term makes the slope jump by $ikj_z$ and so launches $kj_z/2k_1$ on both sides. The $j_x$ term makes the field itself jump by $-j_x$, and hence launches $-j_x/2$ upward. The upward amplitude is $(kj_z-k_1j_x)/2k_1$.

Since the current components are uncorrelated, their intensities add. On the way to the surface the intensity falls by $e^{-2s\,\mathrm{Im}\,k_1}$, and

$$\int_0^\infty e^{-2s\,\mathrm{Im}\,k_1}\,ds=\frac{1}{2\,\mathrm{Im}\,k_1}.$$

The intensities arriving at the inner side of the surface are thus

$$I_s=\frac{\omega^2\mu_0^2}{4|k_1|^2}\frac{S_j}{2\,\mathrm{Im}\,k_1},\qquad I_p=\frac{|k_1|^2+k^2}{4|k_1|^2}\frac{S_j}{2\,\mathrm{Im}\,k_1}.$$

### Crossing the surface

Both polarizations can now be treated together. Let $f$ stand for $E_y$ in $s$ and $H_y$ in $p$. Define $g_1=k_1$, $\eta=\mu_0$ for $s$, and $g_1=k_1/\varepsilon_1$, $\eta=\varepsilon_0$ for $p$. Continuity of the tangential fields requires $f$ to be continuous, together with $\partial_zf$ for $s$ or $\varepsilon^{-1}\partial_zf$ for $p$. A wave arriving from inside then gives $1+r'=t$ and $g_1(1-r')=k_0t$, where $r'$ is the internal reflection. For a wave from the gap the roles are reversed. Hence

$$t=\frac{2g_1}{g_1+k_0},\qquad r_1=\frac{k_0-g_1}{k_0+g_1}.$$

Let $|a|^2$ be the spectrum of the amplitude that enters the gap before any reflection from body 2. It equals $|t|^2I_s$ or $|t|^2I_p$. The interior quantities are removed with two identities that follow from $k_1^2+k^2=\varepsilon_1K^2$. Its imaginary part is

$$2\,\mathrm{Re}\,k_1\,\mathrm{Im}\,k_1=K^2\varepsilon_1''.$$

Multiplying its conjugate by $k_1$ and taking the real part gives

$$K^2\,\mathrm{Re}(\varepsilon_1^*k_1)=\mathrm{Re}\,k_1\,(|k_1|^2+k^2).$$

For $s$, inserting $S_j$ and the first identity,

$$|a|^2=\frac{\omega^2\mu_0^2S_j}{2\,\mathrm{Im}\,k_1|k_1+k_0|^2}=\frac{2\omega\mu_0\Theta\,\mathrm{Re}\,k_1}{|k_1+k_0|^2},$$

where $\mu_0\varepsilon_0c^2=1$ was used. For $p$, the factor $|t|^2$ supplies $1/|\varepsilon_1|^2$, and both identities are needed:

$$|a|^2=\frac{(|k_1|^2+k^2)S_j}{2\,\mathrm{Im}\,k_1|\varepsilon_1|^2|g_1+k_0|^2}=\frac{2\omega\varepsilon_0\Theta}{|g_1+k_0|^2}\frac{\mathrm{Re}(\varepsilon_1^*k_1)}{|\varepsilon_1|^2}.$$

The last fraction is $\mathrm{Re}(k_1/\varepsilon_1)=\mathrm{Re}\,g_1$. Both polarizations therefore obey

$$|a|^2=\frac{2\omega\eta\,\Theta\,\mathrm{Re}\,g_1}{|g_1+k_0|^2}.$$

The same combination occurs in the reflection coefficient. For real $k_0$,

$$1-|r_1|^2=\frac{|k_0+g_1|^2-|k_0-g_1|^2}{|k_0+g_1|^2}=\frac{4k_0\,\mathrm{Re}\,g_1}{|k_0+g_1|^2}.$$

For $k_0=i\kappa$, multiplying numerator and denominator of $r_1$ by $(i\kappa+g_1)^*$,

$$\mathrm{Im}\,r_1=\frac{\mathrm{Im}[(i\kappa-g_1)(-i\kappa+g_1^*)]}{|i\kappa+g_1|^2}=\frac{2\kappa\,\mathrm{Re}\,g_1}{|i\kappa+g_1|^2}.$$

The emitted intensity is thus fixed by reflection:

$$|a|^2=\frac{\omega\eta\Theta}{2k_0}(1-|r_1|^2)\;\;(k<K),\qquad |a|^2=\frac{\omega\eta\Theta}{\kappa}\,\mathrm{Im}\,r_1\;\;(k>K).$$

The first is Kirchhoff's law, emission in proportion to absorption. The second extends it to evanescent waves, for which $|r_1|$ may exceed one and $1-|r_1|^2$ has no meaning as an absorbed fraction.

### Power through the gap

The total upward amplitude $A$ at $z=0$ is the emitted one plus what returns after a round trip, $A=a+r_1r_2e^{2ik_0d}A$. Hence $A=a/(1-r_1r_2e^{2ik_0d})$, and

$$f(z)=A\left(e^{ik_0z}+r_2e^{2ik_0d}e^{-ik_0z}\right).$$

For either polarization Maxwell's equations give the normal Poynting flux in vacuum as $\mathrm{Im}(f^*\partial_zf)/\omega\eta$. There is no factor $\tfrac12$, because two-sided spectra of real fields are used. For propagating waves the cross terms cancel in the imaginary part, and the flux is $(k_0/\omega\eta)|A|^2(1-|r_2|^2)$.

For evanescent waves put $\rho=r_2e^{-2\kappa d}$. Then

$$\mathrm{Im}(f^*\partial_zf)=\kappa|A|^2\,\mathrm{Im}\left[(e^{-\kappa z}+\rho^*e^{\kappa z})(-e^{-\kappa z}+\rho e^{\kappa z})\right]=2\kappa|A|^2\,\mathrm{Im}\,\rho .$$

A single decaying wave carries no power along $z$. The power comes from its interference with the wave reflected by body 2, and it is the same at every $z$.

Inserting $|A|^2$ gives $\tfrac12\Theta\tau$ in both cases, with the two forms of $\tau$ stated above. Positive and negative frequencies contribute equally, which removes the $\tfrac12$ when the integral is restricted to $\omega>0$. The measure $d^2k/(2\pi)^2$ becomes $k\,dk/2\pi$. Since $\tau$ is symmetric in the bodies, the reverse flux has $\Theta(T_2)$ in place of $\Theta(T_1)$, and the difference is the result.

The algebra was tested by solving the boundary conditions for current sheets directly, without reflection coefficients, and summing the Poynting flux inside body 2 over source depth. For 30 random pairs of media, covering both polarizations and both kinds of wave, the largest relative difference from $\tau$ was $7\times10^{-14}$.

If nothing is reflected, the evanescent part vanishes and $\tau=1$ for $k<K$. The $k$ integral is $K^2/4\pi$ per polarization, and

$$q=\int_0^\infty\frac{\omega^2}{4\pi^2c^2}\,[\Theta(T_1)-\Theta(T_2)]\,d\omega=\frac{\pi^2k_B^4}{60\hbar^3c^2}(T_1^4-T_2^4),$$

which is the Stefan-Boltzmann law. This fixes the overall factor.

## Second derivation: the surfaces as noisy admittances

The symbols carried over are these. The gap has width $d$ and normal wavenumber $k_0$, real for $k<K=\omega/c$ and equal to $i\kappa$ for $k>K$. The reflection coefficients $r_1,r_2$ are seen from the gap and refer to $E_y$ in $s$ and $H_y$ in $p$ polarization. The thermal energy $\Theta$ excludes the zero-point part. The fluctuation-dissipation theorem reads $S_x=\hbar\coth(\hbar\omega/2k_BT)\,\mathrm{Im}\,\chi$ for two-sided spectra. The first derivation found that each mode carries $\tfrac12\Theta\tau$ per two-sided frequency. That result is now obtained afresh, without looking inside the bodies.

### Noise at a surface

Let $E$ be the tangential electric field of one mode at the surface of a body, and $h$ the tangential magnetic field, with its sign chosen so that $\mathrm{Re}(E^*h)$ is the power entering the body per unit area. A linear body that is uniform along its surface, and does not mix the two polarizations, obeys

$$h=YE+I_N,$$

where $Y$ is its surface admittance and $I_N$ its thermal noise. This is the relation between current and voltage in a noisy circuit element.

To find the strength of $I_N$, imagine the surface covered by a thin, perfectly conducting sheet in which an external tangential electromotive field can be impressed. Let the outer side of the sheet be closed by an ideal wall at which the tangential magnetic field vanishes, so that nothing outside draws or supplies current. The sheet current equals the jump of the tangential magnetic field and then has magnitude $h$, and the displaced charge $Q$, with $h=-i\omega Q$, couples to the impressed field through the energy $-QE$. For the response $Q=\alpha E$ one has $Y=-i\omega\alpha$, so $\mathrm{Im}\,\alpha=\mathrm{Re}\,Y/\omega$. The theorem gives $S_Q=\hbar\coth(\hbar\omega/2k_BT)\,\mathrm{Re}\,Y/\omega$, and multiplication by $\omega^2$ gives

$$S_I=2\left(\Theta+\tfrac12\hbar\omega\right)\mathrm{Re}\,Y .$$

This is Johnson noise for one surface mode. With no impressed field the sheet is a short circuit, so $S_I$ is the spectrum of the noise at $E=0$, which is the $I_N$ defined above. The zero-point part again cancels between the bodies.

### Two admittances in parallel

At $z=0$ body 1 is on one side. On the other is the gap backed by body 2, with joint admittance $Y_2'$. The tangential electric field is common to both sides. The magnetic field is continuous, so the power leaving one side enters the other, and the two values of $h$ add to zero:

$$Y_1E+I_N+Y_2'E=0,\qquad E=-\frac{I_N}{Y_1+Y_2'} .$$

The vacuum gap absorbs nothing, so all power that enters it ends in body 2. That power is $|E|^2\,\mathrm{Re}\,Y_2'$, and the noise of body 1 delivers

$$\frac{2\Theta\,\mathrm{Re}\,Y_1\,\mathrm{Re}\,Y_2'}{|Y_1+Y_2'|^2}=\tfrac12\Theta\tau,\qquad \tau=\frac{4\,\mathrm{Re}\,Y_1\,\mathrm{Re}\,Y_2'}{|Y_1+Y_2'|^2}.$$

One expression covers both kinds of wave. It also bounds the transmission. A passive body has $\mathrm{Re}\,Y\ge0$, and

$$|Y_1+Y_2'|^2\ge(\mathrm{Re}\,Y_1+\mathrm{Re}\,Y_2')^2\ge4\,\mathrm{Re}\,Y_1\,\mathrm{Re}\,Y_2',$$

so $0\le\tau\le1$. The value one requires $Y_2'=Y_1^*$, the matching condition for greatest power transfer in a circuit.

### Return to reflection coefficients

Let $e_1,e_2$ be the reflection coefficients of the tangential electric field. In $s$ polarization $e=r$. In $p$ polarization $E_x=\partial_zH_y/(i\omega\varepsilon_0)$ changes sign between the two directions of travel, so $e=-r$. A single forward wave has $h=Y_0E$, with $Y_0=k_0/\omega\mu_0$ for $s$ and $Y_0=\omega\varepsilon_0/k_0$ for $p$. Adding the reflected wave, with $\rho=e_2e^{2ik_0d}$ for body 2 referred to $z=0$,

$$Y_1=Y_0\frac{1-e_1}{1+e_1},\qquad Y_2'=Y_0\frac{1-\rho}{1+\rho}.$$

On a common denominator the numerator of the sum is $(1-e_1)(1+\rho)+(1-\rho)(1+e_1)=2(1-e_1\rho)$, hence

$$Y_1+Y_2'=\frac{2Y_0(1-e_1\rho)}{(1+e_1)(1+\rho)}.$$

For $k<K$, $Y_0$ is real and

$$\mathrm{Re}\,Y_1=Y_0\frac{\mathrm{Re}[(1-e_1)(1+e_1^*)]}{|1+e_1|^2}=Y_0\frac{1-|e_1|^2}{|1+e_1|^2},$$

with the same form for $Y_2'$. The factors $|1+e_1|^2$, $|1+\rho|^2$ and $Y_0^2$ cancel in $\tau$. Since $|\rho|=|e_2|$, this leaves the propagating formula.

For $k>K$, $Y_0=iy$ with real $y$, positive for $s$ and negative for $p$. Then

$$\mathrm{Re}\,Y_1=-y\frac{\mathrm{Im}[(1-e_1)(1+e_1^*)]}{|1+e_1|^2}=\frac{2y\,\mathrm{Im}\,e_1}{|1+e_1|^2},$$

and again likewise for $Y_2'$. Therefore

$$\tau=\frac{4\,\mathrm{Im}\,e_1\,\mathrm{Im}\,\rho}{|1-e_1\rho|^2},\qquad \mathrm{Im}\,\rho=e^{-2\kappa d}\,\mathrm{Im}\,e_2 .$$

Replacing $e$ by $r$ changes either no sign or two signs in each product, so this is the evanescent formula. The two forms of $\tau$ differ because the admittance of vacuum is real for one kind of wave and imaginary for the other.

### What each derivation assumes

Both assume linear response, uniformity along the surface, no mixing of polarizations, and bodies each at its own equilibrium although heat flows between them. A steep temperature profile within the emitting depth breaks the last assumption.

The first derivation also needs a local, homogeneous, isotropic interior, and noise that is independent from point to point. In return it locates the emission: a mode comes from a depth of about $1/(2\,\mathrm{Im}\,k_1)$. It can therefore be extended to a temperature that varies with depth, by keeping $\Theta$ inside the depth integral.

The second needs the response at the surface alone. It covers layered bodies and nonlocal response, provided that $r_1,r_2$ are the actual reflection coefficients and that everything contributing to $\mathrm{Re}\,Y$ has one temperature. A transparent slab fails this condition unless its backing shares its temperature. The second route cannot say where in the body the heat originates. For a homogeneous half-space the two emitted intensities agree, which supports the assignment of independent local noise in the first route.

### The limit of a small gap

For identical bodies, when $k$ is much larger than both $K$ and $K\sqrt{|\varepsilon|}$, the wavenumbers $k_0$ and $k_1$ tend to $ik$. In $p$ polarization $r\to(\varepsilon-1)/(\varepsilon+1)$, independent of $k$; near $\varepsilon=-1$ the denominator is small, and this limit also requires $k\gg K\sqrt{|\varepsilon|/|\varepsilon+1|}$. Let $Z=r^2$ and $u=e^{-2x}$ with $x=kd$. Since $\mathrm{Im}[1/(1-Zu)]=u\,\mathrm{Im}\,Z/|1-Zu|^2$, expansion in powers of $Zu$ and $\int_0^\infty xe^{-2nx}dx=1/4n^2$ give

$$\int\frac{k\,dk}{2\pi}\,\tau\to\frac{1}{2\pi d^2}\frac{(\mathrm{Im}\,r)^2}{\mathrm{Im}\,Z}\,\mathrm{Im}\,\mathrm{Li}_2(Z),\qquad \mathrm{Li}_2(Z)=\sum_{n\ge1}\frac{Z^n}{n^2},$$

continued analytically for $|Z|>1$. This part of the flux grows as $d^{-2}$. In $s$ polarization $r\approx(\varepsilon-1)K^2/4k^2$, so the $k$ integral converges without help from the gap and the flux saturates.

### Silicon carbide plates

Cubic SiC has a polar lattice resonance in the thermal infrared. With wavenumber $\nu$,

$$\varepsilon=\varepsilon_\infty\frac{\nu_L^2-\nu^2-i\gamma\nu}{\nu_T^2-\nu^2-i\gamma\nu},$$

and rough typical values are $\varepsilon_\infty=6.7$, $\nu_T=790$, $\nu_L=970$ and $\gamma=5$ cm$^{-1}$. The plates are at 400 K and 300 K, with $d=100$ nm. Neglecting damping, $\varepsilon=-1$ at

$$\nu=\sqrt{\frac{6.7\times970^2+790^2}{7.7}}=948.6\ \mathrm{cm^{-1}},$$

the surface phonon polariton of a single surface at large $k$.

Take one $p$ mode there, at the unrounded value 948.555 cm$^{-1}$ because $\mathrm{Re}\,r$ changes quickly with frequency, with $k=45.3K$, so that $\kappa d=2.70$ and $e^{-2\kappa d}=0.004524$. With damping, $r=0.685+15.105i$ and $r^2=-227.7+20.7i$. The numerator of $\tau$ is $4\times15.105^2\times0.00452=4.13$. The denominator is $|1-0.004524\,r^2|^2=|2.030-0.094i|^2=4.13$. The transmission is 0.9997: the mode is almost perfectly matched although its field decays in the gap.

The integrated flux, in W/m² and rounded to at most three figures, is:

| Gap (nm) | Propagating | $s$ evanescent | $p$ evanescent | Total |
|---|---|---|---|---|
| 10 | 852 | 4470 | $1.37\times10^6$ | $1.37\times10^6$ |
| 100 | 845 | 3660 | 15500 | 20000 |
| 1000 | 639 | 964 | 574 | 2180 |
| 10000 | 557 | 7 | 22 | 587 |

At 100 nm the total is $2.0\times10^4$ W/m², or 2.0 W/cm². This is 20 times the blackbody flux of 992 W/m², and 96 % of it is evanescent. The $p$ evanescent spectrum peaks within 1 cm$^{-1}$ of the surface resonance found above, and nearly nine tenths of that part lies between $\nu_T$ and $\nu_L$. With the lattice resonance replaced by a nearly lossless constant $\varepsilon=6.7+0.01i$, at the same gap and temperatures, the total falls to 5790 W/m². The resonance thus accounts for most of the flux in this model, but ordinary waves that would be totally reflected at a single surface also matter.

The small-gap law gives about 13600 W/m² for the $p$ evanescent part at 100 nm, 12 % below the full integral. At 5 nm the two agree to 0.06 %; that comparison tests the mathematics, not the use of a local permittivity at such a gap.

### The model beside real plates

A flux of 2 W/cm² for a 100 K difference is small beside the tens of W/cm², roughly, that a busy processor must shed, so at these temperatures radiation across a 100 nm gap could not cool it alone. Real plates are neither perfectly parallel nor free of dust. Half the area at 90 nm and half at 110 nm raises the flux by 2 %. Imperfect vacuum can matter more: nitrogen at 1 Torr, in free-molecular flow with full energy exchange at the walls, would add about $1.5\times10^4$ W/m², and a 1 % contribution requires about 0.014 Torr.

Material data also move the number. Doubling $\gamma$ in both plates raises the flux by 14 %. Lowering the hot plate's lattice frequencies by 2 cm$^{-1}$ at unchanged damping reduces it by 3 %; heating also broadens the resonance, which acts the other way. Carriers at $10^{17}$ cm$^{-3}$ in both plates, with an assumed mobility of 300 cm²/Vs and mass of 0.35 electron masses, raise it by 4 %. A wafer 0.5 mm thick is not fully opaque: weighting the spectrum by single-pass absorption at normal incidence lets 7 % of the total flux through, and 26 % of the propagating part; with each mode's own decay rate in the wafer the shares are 5 % and 25 %. These figures rest on the far wings of a single oscillator, which leaves out multiphonon and free-carrier absorption. The temperature drop across such a wafer, for a rough conductivity of 300 W/(m K), is 0.03 K, so a uniform temperature is a sound assumption here. The remaining values are in the numerical output.

## Computed results

```
FDT test, <x^2> from normal modes: 0.4628 (dimensionless)
FDT test, <x^2> from response: 0.4619 (dimensionless)
FDT test, classical <x^2>: 0.2000 (dimensionless)
Worst relative error, sources vs tau: 6.7e-14
Worst relative error, exchange of bodies: 1.8e-15
Temperatures: 400 K and 300 K
SiC model: eps_inf 6.7, damping 5.0 cm^-1
SiC model: TO 790 cm^-1, LO 970 cm^-1
Blackbody net flux: 992.3 W/m2
Flux of nearly matched bodies: 992.1 W/m2
Mode p propagating: 600.0 cm^-1, k/(w/c) = 0.500
  eps = 14.7359+0.0913j, r = 0.5406+0.0011j
  tau formula 0.997209, from sources 0.997209
Mode p evanescent: 948.6 cm^-1, k/(w/c) = 45.302
  eps = -0.9977+0.1324j, r = 0.6850+15.1054j
  tau formula 0.999719, from sources 0.999719
Flux in W/m2: s prop, p prop, s evan, p evan, total
  gap 10 nm: 424.5, 427.4, 4470.7, 1367756.5, 1373079.1
  gap 30 nm: 423.9, 427.2, 4237.5, 154265.1, 159353.6
  gap 100 nm: 419.3, 425.7, 3662.6, 15508.6, 20016.2
  gap 1000 nm: 267.8, 370.8, 963.4, 573.2, 2175.1
  gap 10000 nm: 213.3, 344.2, 7.4, 21.9, 586.8
Total at 100 nm: 2.002 W/cm2
Total at 100 nm over blackbody: 20.17
Grid change at 100 nm, 10 um: 3.8e-05, 3.0e-04
Small-gap law at 100 nm, p evan: 13645.7 W/m2
Full p evan / small-gap law at 5 nm: 1.00063
Surface polariton, Re eps = -1: 948.6 cm^-1
Peak of p evanescent spectrum: 948.7 cm^-1
Share of p evan flux between TO and LO: 87.5 %
Flux without lattice resonance: 5789.6 W/m2
Hot plate phonons 2 cm^-1 lower: 19369.6 W/m2
Damping doubled in both plates: 22731.4 W/m2
Carriers: mass 0.35 m_e, mobility 300 cm2/Vs
Flux with 1e+15 cm^-3 carriers: 20025.1 W/m2
Flux with 1e+17 cm^-3 carriers: 20894.7 W/m2
Half area at 90 nm, half at 110 nm: 20436.2 W/m2
Free-molecular N2 conduction at 1 Torr: 14697 W/m2
N2 pressure for 1 % of flux: 1.36e-02 Torr
Wafer: 0.5 mm, 300 W/(m K)
Flux share crossing wafer, total: 6.6 %
Flux share crossing wafer, propagating: 25.7 %
Temperature drop in wafer: 0.0334 K
Dispersion speed parameter: 8 km/s
Phonon shift at k = 3/gap: 8.4e-04 cm^-1
```
